# Pseudohydrogen charges for the polar faces of a ZnO slab: a numerical check

```python
"""
Result under test: pseudohydrogen caps of charge 3/2 on Zn and 1/2 on O
saturate the polar faces of tetrahedral ZnO and leave no net face charge
in zincblende stacking. Wurtzite keeps its spontaneous polarization.

Method: sp3 nearest-neighbour tight binding for a slab periodic in plane.
The bottom face is Zn and the top face is O, one dangling bond per cell.
q        : nuclear charge of a cap, equal to the electrons it brings
face charge : macroscopic average of the charge between vacuum and mid-slab
All energies are in eV, lengths in nm, charges in e per 1x1 surface cell.
The tight-binding energies are round model parameters, not fitted values.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as k_boltzmann

LATTICE = 0.325                       # in-plane lattice constant, nm
BOND = LATTICE * np.sqrt(3.0 / 8.0)   # ideal tetrahedral bond, nm
BILAYER = 4.0 * BOND / 3.0            # height of one Zn-O bilayer, nm
AREA = np.sqrt(3.0) / 2.0 * LATTICE**2
VALENCE = {"Zn": 2.0, "O": 6.0, "H": 0.0}   # cap charge is added separately


def bond_block(kind_i, kind_j, u):
    """Two-centre hopping matrix; u is the unit vector from i to j."""
    has_cap = "H" in (kind_i, kind_j)
    ss, sp = (-2.0, 3.0) if has_cap else (-1.2, 2.0)
    pp_sigma, pp_pi = 3.0, -0.6
    block = np.zeros((4, 4))
    block[0, 0] = ss
    block[0, 1:] = sp * u
    block[1:, 0] = -sp * u
    block[1:, 1:] = (pp_sigma - pp_pi) * np.outer(u, u) + pp_pi * np.eye(3)
    return block[:1 if kind_i == "H" else 4, :1 if kind_j == "H" else 4]


def onsite(kind, cap_level=0.0, oxygen_shift=0.0):
    if kind == "Zn":
        return [2.0, 10.0, 10.0, 10.0]
    if kind == "O":
        return [-18.0 + oxygen_shift] + [oxygen_shift] * 3
    return [cap_level]


def solve_slab(n_bilayers, stacking, caps=(1.5, 0.5), mesh=10,
               oxygen_shift=0.0, cap_shift=0.0, field=0.0):
    """Diagonalize a slab; caps=None gives bare faces; field in eV/nm."""
    a1 = LATTICE * np.array([1.0, 0.0, 0.0])
    a2 = LATTICE * np.array([0.5, np.sqrt(3.0) / 2.0, 0.0])
    period = 3 if stacking == "zincblende" else 2

    def site(m, z):
        return (m % period) * (a1 + a2) / 3.0 + np.array([0.0, 0.0, z])

    kinds, places, levels = [], [], []

    def add(kind, place, level=0.0):
        kinds.append(kind)
        places.append(place)
        levels.extend(np.array(onsite(kind, level, oxygen_shift))
                      - field * place[2])

    if caps is not None:
        add("H", site(0, -BOND), 9.5 - 9.0 * caps[0] + cap_shift)
    for m in range(n_bilayers):
        add("Zn", site(m, m * BILAYER))
        add("O", site(m + 1, m * BILAYER + BOND / 3.0))
    if caps is not None:
        add("H", site(n_bilayers, n_bilayers * BILAYER),
            9.5 - 9.0 * caps[1] + cap_shift)

    sizes = [1 if kind == "H" else 4 for kind in kinds]
    start = np.concatenate(([0], np.cumsum(sizes)))[:-1]
    dim = sum(sizes)
    hops = {}
    n_bonds = 0
    for i in range(len(kinds)):
        for j in range(i + 1, min(i + 4, len(kinds))):
            for n1 in (-1, 0, 1):
                for n2 in (-1, 0, 1):
                    r = places[j] + n1 * a1 + n2 * a2 - places[i]
                    length = np.linalg.norm(r)
                    if abs(length - BOND) < 1e-6:
                        n_bonds += 1
                        t = hops.setdefault((n1, n2), np.zeros((dim, dim)))
                        t[start[i]:start[i] + sizes[i],
                          start[j]:start[j] + sizes[j]] += bond_block(
                              kinds[i], kinds[j], r / length)
    k1, k2 = np.meshgrid(np.arange(mesh) / mesh, np.arange(mesh) / mesh)
    k1, k2 = k1.ravel(), k2.ravel()
    ham = np.zeros((mesh * mesh, dim, dim), complex)
    for (n1, n2), t in hops.items():
        phase = np.exp(2j * np.pi * (k1 * n1 + k2 * n2))
        ham += phase[:, None, None] * t
    ham = ham + np.conj(np.transpose(ham, (0, 2, 1))) + np.diag(levels)
    energy, vectors = np.linalg.eigh(ham)
    n_filled = 4 * n_bilayers + (0 if caps is None else 1)
    weight = 2.0 * np.mean(
        np.sum(np.abs(vectors[:, :, :n_filled])**2, axis=2), axis=0)
    charge = (np.array([VALENCE[kind] for kind in kinds])
              - np.add.reduceat(weight, start))
    return {"energy": energy, "charge": charge, "n": n_bilayers,
            "z": np.array([p[2] for p in places]), "bonds": n_bonds,
            "gap": energy[:, n_filled].min() - energy[:, n_filled - 1].max()}


def face_sums(slab):
    """Averaged charge below and above mid-slab, cap nuclei left out."""
    low = (slab["n"] // 2 - 1) * BILAYER
    high = low + 2.0 * BILAYER
    below = np.clip((high - slab["z"]) / (high - low), 0.0, 1.0)
    return slab["charge"] @ below, slab["charge"] @ (1.0 - below)


# Bulk gap at the zone centre, from the four bonds of one Zn atom
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
coupling = sum(bond_block("Zn", "O", u / np.sqrt(3.0)) for u in directions)
bulk = np.block([[np.diag(onsite("Zn")), coupling],
                 [coupling.T, np.diag(onsite("O"))]])
bulk_levels = np.linalg.eigvalsh(bulk)
model_gap = bulk_levels[4] - bulk_levels[3]
midgap = 0.5 * (bulk_levels[4] + bulk_levels[3])
assert model_gap > 2.0

# Saturated zincblende slab: count states, then find each cap charge
N = 12
ideal = solve_slab(N, "zincblende")
states = np.sum(ideal["energy"] < midgap, axis=1)
assert np.all(states == states[0])
assert ideal["bonds"] == states[0]
cap_total = 2 * int(states[0]) - 8 * N
assert cap_total == 2
assert ideal["gap"] > 2.0
below, above = face_sums(ideal)
cap_zn, cap_o = -below, -above
assert abs(cap_zn - 1.5) < 2e-3
assert abs(cap_o - 0.5) < 2e-3

# Other ionicity and cap levels: populations move, required charges do not
variant = solve_slab(N, "zincblende", oxygen_shift=-3.0, cap_shift=1.0)
variant_zn, variant_o = [-x for x in face_sums(variant)]
zn_mid = 1 + 2 * (N // 2)
ionic, ionic_variant = ideal["charge"][zn_mid], variant["charge"][zn_mid]
assert variant["gap"] > 1.0
assert abs(ionic_variant - ionic) > 0.02
assert abs(variant_zn - 1.5) < 2e-3 and abs(variant_o - 0.5) < 2e-3

# Ordinary hydrogen on both faces, and bare faces
ordinary = solve_slab(N, "zincblende", caps=(1.0, 1.0))
ordinary_face = 1.0 + face_sums(ordinary)[0]
assert ordinary["gap"] > 0.3
assert abs(ordinary_face + 0.5) < 2e-3
bare = solve_slab(N, "zincblende", caps=None)
bare_face = face_sums(bare)[0]
assert bare["gap"] > 0.1
assert abs(bare_face - 0.5) < 2e-3

# Wurtzite stacking: symmetry no longer forces an exact zero
wurtzite = solve_slab(N, "wurtzite")
wurtzite_face = 1.5 + face_sums(wurtzite)[0]
assert wurtzite["gap"] > 2.0
assert abs(wurtzite_face) < 0.05

# Device-scale numbers; the four inputs are rough values for ZnO
gap_zno, permittivity, polarization, temperature = 3.4, 4.0, 0.05, 300.0
sheet = abs(ordinary_face) * e / (AREA * 1e-18)           # C/m2
field_half = sheet / (epsilon_0 * permittivity) * 1e-9    # V/nm
drop_half = field_half * BILAYER
assert drop_half > gap_zno
holes = 2 * int(states[0]) - (8 * N + 1.0 + 0.5)
hole_density = holes / (AREA * 1e-14)
field_wz = polarization / (epsilon_0 * permittivity) * 1e-9
residual_cell = polarization * AREA * 1e-18 / e
simple_limit = gap_zno / field_wz
model_limit = model_gap / field_wz

# Tilted saturated wurtzite slabs: electron energy is higher at the Zn face
sizes_n = np.arange(4, 31)
tilted = np.array([solve_slab(int(n), "wurtzite", mesh=1,
                              field=field_wz)["gap"] for n in sizes_n])
rises = np.diff(tilted) > 0.0
assert rises.any()
crossing = int(np.argmax(rises))
crossing_thickness = sizes_n[crossing] * BILAYER
assert tilted[crossing] < 0.5 * tilted[0]
assert crossing_thickness > model_limit
thermal = np.exp(-gap_zno * e / (2.0 * k_boltzmann * temperature))

print(f"In-plane lattice constant (rough input): {LATTICE:.3f} nm")
print(f"Ideal bond length: {BOND:.4f} nm")
print(f"Bilayer height: {BILAYER:.4f} nm")
print(f"Surface cell area: {AREA:.5f} nm2")
print(f"Bilayers in slab: {N}")
print(f"Slab thickness, bilayers times height: {N * BILAYER:.3f} nm")
print(f"Model bulk gap: {model_gap:.3f} eV")
print(f"Bonds per cell, caps included: {ideal['bonds']}")
print(f"States below midgap per cell, without spin: {states[0]}")
print(f"Electrons required from both caps: {cap_total} per cell")
print(f"Cap charge required on Zn: {cap_zn:.4f} e")
print(f"Cap charge required on O: {cap_o:.4f} e")
print(f"Gap of saturated zincblende slab: {ideal['gap']:.3f} eV")
print(f"Zn site charge in mid-slab: {ionic:.3f} e")
print(f"Zn site charge, more ionic variant: {ionic_variant:.3f} e")
print(f"Variant, cap charge required on Zn: {variant_zn:.4f} e")
print(f"Variant, cap charge required on O: {variant_o:.4f} e")
print(f"Zn-face charge, ordinary H on both: {ordinary_face:.4f} e/cell")
print(f"Zn-face charge, bare slab: {bare_face:.4f} e/cell")
print(f"Zn-face charge, capped wurtzite model: {wurtzite_face:.5f} e/cell")
print(f"Gap of ZnO (rough input): {gap_zno:.1f} eV")
print(f"Electronic relative permittivity (rough input): {permittivity:.0f}")
print(f"Half-electron sheet charge: {sheet * 100:.1f} uC/cm2")
print(f"Its formal screened field: {field_half * 10:.0f} MV/cm")
print(f"Its potential drop per bilayer: {drop_half:.2f} V")
print(f"Holes with caps 1 on Zn and 0.5 on O: {holes:.2f} per cell")
print(f"Density of these holes: {hole_density:.2e} cm^-2")
print(f"Polarization size (rough input): {polarization * 100:.0f} uC/cm2")
print(f"Polarization charge per cell: {residual_cell:.4f} e")
print(f"Field left in capped wurtzite: {field_wz * 10:.1f} MV/cm")
print(f"Simple thickness limit, ZnO gap: {simple_limit:.2f} nm")
print(f"Simple thickness limit, model gap: {model_limit:.2f} nm")
print(f"Bilayers just past level crossing, tilted model: {sizes_n[crossing]}")
print(f"Thickness just past level crossing: {crossing_thickness:.2f} nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Thermal factor exp(-gap/2kT): {thermal:.1e}")
print("all assertions hold")
```

Printed output:

```
In-plane lattice constant (rough input): 0.325 nm
Ideal bond length: 0.1990 nm
Bilayer height: 0.2654 nm
Surface cell area: 0.09147 nm2
Bilayers in slab: 12
Slab thickness, bilayers times height: 3.184 nm
Model bulk gap: 3.639 eV
Bonds per cell, caps included: 49
States below midgap per cell, without spin: 49
Electrons required from both caps: 2 per cell
Cap charge required on Zn: 1.5000 e
Cap charge required on O: 0.5000 e
Gap of saturated zincblende slab: 3.683 eV
Zn site charge in mid-slab: 0.783 e
Zn site charge, more ionic variant: 1.190 e
Variant, cap charge required on Zn: 1.5000 e
Variant, cap charge required on O: 0.5000 e
Zn-face charge, ordinary H on both: -0.5000 e/cell
Zn-face charge, bare slab: 0.5000 e/cell
Zn-face charge, capped wurtzite model: -0.00010 e/cell
Gap of ZnO (rough input): 3.4 eV
Electronic relative permittivity (rough input): 4
Half-electron sheet charge: 87.6 uC/cm2
Its formal screened field: 247 MV/cm
Its potential drop per bilayer: 6.56 V
Holes with caps 1 on Zn and 0.5 on O: 0.50 per cell
Density of these holes: 5.47e+14 cm^-2
Polarization size (rough input): 5 uC/cm2
Polarization charge per cell: 0.0285 e
Field left in capped wurtzite: 14.1 MV/cm
Simple thickness limit, ZnO gap: 2.41 nm
Simple thickness limit, model gap: 2.58 nm
Bilayers just past level crossing, tilted model: 14
Thickness just past level crossing: 3.72 nm
Temperature: 300 K
Thermal factor exp(-gap/2kT): 2.8e-29
all assertions hold
```
